# Comment: What matching energies do not certify in tabulated pair potentials: a numerical check

```python
"""Tabulated pair potentials: energy accuracy versus Grueneisen parameter.

Result under test: a cubic energy spline of spacing h has an O(h) error in
its third derivative, h*phi4*(1/2-t), which passes into the Grueneisen
parameter and the quasiharmonic expansion. A separate radial force table
conserves kinetic energy plus its OWN potential W, not plus another table.

Symbols: phi = Morse pair potential, phi4 = its fourth derivative,
t = fractional position of the bond length R0 in its table cell,
gamma = mode-averaged -d ln(omega)/d ln(volume) of a nearest-neighbour fcc
crystal, alpha = linear thermal expansion coefficient.
Reduced units: well depth D = 1, bond length R0 = 1, mass = 1, k_B = 1.
"""
import itertools
import numpy as np
from scipy.interpolate import PPoly, make_interp_spline
from scipy.optimize import brentq, minimize_scalar

DEPTH, R0, DECAY, H = 1.0, 1.0, 5.0, 0.02


def phi(r, nu=0):
    """Morse potential or its nu-th derivative."""
    x = DECAY * (np.asarray(r) - R0)
    return DEPTH * ((-2 * DECAY)**nu * np.exp(-2 * x)
                    - 2 * (-DECAY)**nu * np.exp(-x))


def make_table(source, degree, h, t):
    """Potential implied by a spline of energies or of forces."""
    n = np.arange(-round(0.4 / h), round(0.6 / h) + 1)
    knots = R0 + (n - t) * h
    base = 0 if source == "energy" else 1
    orders = range(1, (degree - 1) // 2 + 1)
    bc = None
    if degree > 1:
        bc = tuple([(k, float(phi(end, base + k))) for k in orders]
                   for end in (knots[0], knots[-1]))
    spline = make_interp_spline(knots, phi(knots, base), k=degree, bc_type=bc)
    poly = PPoly.from_spline(spline)
    return poly if base == 0 else poly.antiderivative()


# ---- local spline errors against the asymptotic error polynomials ----
h_fine = 0.0025
fine = make_table("energy", 3, h_fine, 0.0)
u = np.linspace(0.05, 0.95, 19)
points = R0 + u * h_fine
error_shapes = [-u**2 * (1 - u)**2 / 24,
                -(u**3 - 1.5 * u**2 + 0.5 * u) / 6,
                u * (1 - u) / 2 - 1 / 12,
                0.5 - u]
for nu, shape in enumerate(error_shapes):
    actual = fine(points, nu) - phi(points, nu)
    predicted = h_fine**(4 - nu) * phi(points, 4) * shape
    assert np.max(abs(actual - predicted)) < 0.05 * np.max(abs(predicted))

# ---- fcc lattice dynamics on a mesh that avoids the zone centre ----
neighbours = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                       if sum(map(abs, v)) == 2]) / np.sqrt(2)
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
MESH = 8
grid = (np.arange(MESH) + 0.5) / MESH
q = np.array(list(itertools.product(grid, repeat=3))) @ reciprocal
weight = 1 - np.cos(q @ neighbours.T)
along = np.einsum("ni,nj->nij", neighbours, neighbours)
A = np.einsum("qn,nij->qij", weight, along)
B = np.einsum("qn,nij->qij", weight, np.eye(3) - along)
beta = np.trace(np.linalg.solve(A, B), axis1=1, axis2=2).mean() / 3


def mean_ln_omega(pot, r):
    dyn = float(pot(r, 2)) * A + float(pot(r, 1)) / r * B
    return np.log(np.linalg.det(dyn)).mean() / 6


def static_bond(pot):
    return brentq(lambda r: float(pot(r, 1)), R0 - 0.0015, R0 + 0.0015,
                  xtol=1e-14)


def gamma_formula(pot, r):
    return -(r * float(pot(r, 3)) / float(pot(r, 2)) + beta) / 6


def gamma_difference(pot, r, step):
    change = mean_ln_omega(pot, r + step) - mean_ln_omega(pot, r - step)
    return -change / (3 * np.log((r + step) / (r - step)))


T_QHA = 0.004


def expansion_by_minimization(pot, r_static):
    def free_energy(r):
        return (6 * (float(pot(r)) - float(pot(r_static)))
                + 3 * T_QHA * (mean_ln_omega(pot, r)
                               - mean_ln_omega(pot, r_static)))
    best = minimize_scalar(free_energy, method="bounded",
                           bounds=(r_static - 0.001, r_static + 0.001),
                           options={"xatol": 1e-11})
    return (best.x - r_static) / (r_static * T_QHA)


cases = {"exact Morse": phi}
for t in (0.1, 0.5, 0.9):
    cases[f"energy cubic t={t}"] = make_table("energy", 3, H, t)
cases["energy quintic t=0.1"] = make_table("energy", 5, H, 0.1)
cases["force linear t=0.1"] = make_table("force", 1, H, 0.1)
cases["force linear t=0.5"] = make_table("force", 1, H, 0.5)
cases["force cubic t=0.1"] = make_table("force", 3, H, 0.1)
results = {}
for name, pot in cases.items():
    r = static_bond(pot)
    gamma = gamma_difference(pot, r, 2e-4)
    assert abs(gamma - gamma_formula(pot, r)) < 2e-3
    alpha = expansion_by_minimization(pot, r)
    alpha_formula = 3 * gamma / (2 * r**2 * float(pot(r, 2)))
    assert abs(alpha / alpha_formula - 1) < 0.03  # finite-T correction
    results[name] = (r, float(pot(r, 2)), float(pot(r, 3)), gamma, alpha)

gamma_exact = results["exact Morse"][3]
gamma_shift = {}
for t in (0.1, 0.5, 0.9):
    gamma_shift[t] = -R0 * H * phi(R0, 4) * (0.5 - t) / (6 * phi(R0, 2))
    actual = results[f"energy cubic t={t}"][3] - gamma_exact
    assert abs(actual - gamma_shift[t]) < 0.02  # next order in h
for name in ("energy quintic t=0.1", "force cubic t=0.1"):
    cubic_error = abs(results["energy cubic t=0.1"][3] - gamma_exact)
    assert abs(results[name][3] - gamma_exact) < 0.2 * cubic_error
for name in ("force linear t=0.1", "force linear t=0.5"):
    assert results[name][3] < 0 and results[name][4] < 0
assert results["exact Morse"][4] > 0

# A frequency difference across one full spacing cancels the leading error.
cubic = cases["energy cubic t=0.1"]
secant_exact = gamma_difference(phi, R0, H / 2)
secant_cubic = gamma_difference(cubic, R0, H / 2)
assert abs(secant_cubic / secant_exact - 1) < 0.02

# Spacing for a one-percent worst-case Grueneisen error, tried near a knot.
h_one = 0.01 * gamma_exact * 12 * phi(R0, 2) / (R0 * phi(R0, 4))
table_one = make_table("energy", 3, h_one, 0.02)
gamma_one = gamma_formula(table_one, static_bond(table_one))
error_one = abs(gamma_one / gamma_formula(phi, R0) - 1)
assert 0.008 < error_one < 0.0105

# Largest energy error in the cell that holds R0.
cell = R0 + (np.linspace(0, 1, 201) - 0.1) * H
energy_error = np.max(abs(cubic(cell) - phi(cell)))

# ---- mismatch between force-table potential and true energy ----
linear = cases["force linear t=0.5"]
knot_a, knot_b = R0 - 2.5 * H, R0 + 2.5 * H
mismatch = float(linear(knot_b) - linear(knot_a)) - (phi(knot_b) - phi(knot_a))
mismatch_formula = H**2 / 12 * (phi(knot_b, 2) - phi(knot_a, 2))
assert abs(mismatch / mismatch_formula - 1) < 0.02

# ---- four-particle dynamics, velocity Verlet ----
first, second = np.triu_indices(4, 1)
pairs = np.zeros((6, 4))
pairs[np.arange(6), first] = 1
pairs[np.arange(6), second] = -1
TIME = 20.0


def trajectory(force_pot, dt):
    x = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]],
                 float) * R0 / np.sqrt(8)
    v = np.random.default_rng(7).normal(scale=0.2, size=(4, 3))
    v -= v.mean(axis=0)

    def forces(x):
        d = pairs @ x
        r = np.sqrt((d * d).sum(axis=1))
        return -pairs.T @ ((force_pot(r, 1) / r)[:, None] * d), r

    f, r = forces(x)
    steps = round(TIME / dt)
    kinetic, lengths = np.empty(steps), np.empty((steps, 6))
    for k in range(steps):
        v = v + 0.5 * dt * f
        x = x + dt * v
        f, r = forces(x)
        v = v + 0.5 * dt * f
        kinetic[k], lengths[k] = 0.5 * (v * v).sum(), r
    assert np.max(abs(v.sum(axis=0))) < 1e-11
    return kinetic, lengths


def energy_rms(run, pot):
    kinetic, lengths = run
    return np.std(kinetic + pot(lengths).sum(axis=1))


energy_table = cases["energy cubic t=0.5"]
run_long = trajectory(linear, 0.002)
run_short = trajectory(linear, 0.001)
run_consistent = trajectory(energy_table, 0.002)
reported = [energy_rms(run, energy_table) for run in (run_long, run_short)]
own = [energy_rms(run, linear) for run in (run_long, run_short)]
consistent = energy_rms(run_consistent, energy_table)
assert own[0] < 0.1 * reported[0] and consistent < 0.1 * reported[0]
assert own[1] < 0.5 * own[0]
assert 0.7 < reported[1] / reported[0] < 1.4

# ---- one bond length sampled in one dimension, classical Boltzmann weight ----
r_grid = np.linspace(0.75, 1.35, 60001)


def bond_slope(pot, t_low, t_high):
    means = []
    for temp in (t_low, t_high):
        energy = pot(r_grid)
        w = np.exp(-(energy - energy.min()) / temp)
        means.append((r_grid * w).sum() / w.sum())
    return (means[1] - means[0]) / (t_high - t_low)


warm = [bond_slope(p, 0.02, 0.03) for p in (phi, cubic, linear)]
cold = [bond_slope(p, 1e-4, 2e-4) for p in (phi, cubic, linear)]
assert abs(warm[1] / warm[0] - 1) < 0.01
assert abs(warm[2] / warm[0] - 1) < 0.05
assert abs(cold[2]) < 0.02 < cold[0]

# ---- numbers for the text ----
print("Reduced units: D = 1, r0 = 1, m = 1, k_B = 1")
print(f"Morse decay constant: {DECAY:.1f} /r0; spacing h: {H:.3f} r0")
for nu in (2, 3, 4):
    print(f"exact derivative {nu} at r0: {phi(R0, nu):.1f} D/r0^{nu}")
print(f"wavevectors in fcc mesh: {len(q)}; beta: {beta:.4f}")
print(f"cubic spline, largest energy error in cell: {energy_error:.2e} D")
print(f"temperature in free-energy minimization: {T_QHA} D/k_B")
print("table: r_static [r0], W2 [D/r0^2], W3 [D/r0^3], gamma, alpha [k_B/D]")
for name, (r, w2, w3, gamma, alpha) in results.items():
    print(f"{name}: {r:.6f}, {w2:.3f}, {w3:.2f}, {gamma:.4f}, {alpha:.5f}")
for t, shift in gamma_shift.items():
    actual = results[f"energy cubic t={t}"][3] - gamma_exact
    print(f"gamma shift t={t}: formula {shift:.4f}, computed {actual:.4f}")
print(f"gamma across one spacing, exact: {secant_exact:.4f}")
print(f"gamma across one spacing, cubic t=0.1: {secant_cubic:.4f}")
print(f"spacing for 1% worst gamma error: {h_one:.5f} r0")
print(f"gamma error found there at t=0.02: {100 * error_one:.3f} %")
print(f"mismatch knots: {knot_a:.3f} and {knot_b:.3f} r0")
print(f"W - phi change, computed: {mismatch:.4e} D")
print(f"W - phi change, formula: {mismatch_formula:.4e} D")
print(f"trajectory length: {TIME:.1f} r0*sqrt(m/D)")
for k, dt in enumerate((0.002, 0.001)):
    print(f"dt={dt} r0*sqrt(m/D): rms reported energy {reported[k]:.3e} D")
    print(f"dt={dt} r0*sqrt(m/D): rms own energy {own[k]:.3e} D")
print(f"consistent cubic table, dt=0.002: rms energy {consistent:.3e} D")
print(f"single-bond thermal width at T=0.02 D/k_B: {np.sqrt(0.02 / phi(R0, 2)):.4f} r0")
print(f"single-bond thermal width at T=0.0001 D/k_B: {np.sqrt(1e-4 / phi(R0, 2)):.5f} r0")
labels = ("exact", "energy cubic t=0.1", "force linear t=0.5")
print("one-dimensional bond d<r>/dT [r0 k_B/D]: T 0.02-0.03, then 0.0001-0.0002 D/k_B")
for label, a, b in zip(labels, warm, cold):
    print(f"{label}: {a:.5f}, {b:.5f}")
print("checks complete")
```

It prints:

```
Reduced units: D = 1, r0 = 1, m = 1, k_B = 1
Morse decay constant: 5.0 /r0; spacing h: 0.020 r0
exact derivative 2 at r0: 50.0 D/r0^2
exact derivative 3 at r0: -750.0 D/r0^3
exact derivative 4 at r0: 8750.0 D/r0^4
wavevectors in fcc mesh: 512; beta: 2.5896
cubic spline, largest energy error in cell: 3.31e-06 D
temperature in free-energy minimization: 0.004 D/k_B
table: r_static [r0], W2 [D/r0^2], W3 [D/r0^3], gamma, alpha [k_B/D]
exact Morse: 1.000000, 50.000, -750.00, 2.0684, 0.06220
energy cubic t=0.1: 1.000007, 49.852, -681.48, 1.8467, 0.05584
energy cubic t=0.5: 1.000001, 50.145, -748.44, 2.0560, 0.06186
energy cubic t=0.9: 0.999990, 49.883, -821.39, 2.3127, 0.07005
energy quintic t=0.1: 1.000000, 50.000, -750.04, 2.0685, 0.06220
force linear t=0.1: 1.000286, 44.406, 0.00, -0.4316, -0.01458
force linear t=0.5: 1.000749, 50.146, 0.00, -0.4316, -0.01289
force cubic t=0.1: 1.000000, 50.004, -748.47, 2.0631, 0.06205
gamma shift t=0.1: formula -0.2333, computed -0.2217
gamma shift t=0.5: formula -0.0000, computed -0.0124
gamma shift t=0.9: formula 0.2333, computed 0.2444
gamma across one spacing, exact: 2.0691
gamma across one spacing, cubic t=0.1: 2.0683
spacing for 1% worst gamma error: 0.00142 r0
gamma error found there at t=0.02: 0.955 %
mismatch knots: 0.950 and 1.050 r0
W - phi change, computed: -2.6298e-03 D
W - phi change, formula: -2.6319e-03 D
trajectory length: 20.0 r0*sqrt(m/D)
dt=0.002 r0*sqrt(m/D): rms reported energy 1.054e-03 D
dt=0.002 r0*sqrt(m/D): rms own energy 1.387e-06 D
dt=0.001 r0*sqrt(m/D): rms reported energy 1.054e-03 D
dt=0.001 r0*sqrt(m/D): rms own energy 3.266e-07 D
consistent cubic table, dt=0.002: rms energy 1.354e-06 D
single-bond thermal width at T=0.02 D/k_B: 0.0200 r0
single-bond thermal width at T=0.0001 D/k_B: 0.00141 r0
one-dimensional bond d<r>/dT [r0 k_B/D]: T 0.02-0.03, then 0.0001-0.0002 D/k_B
exact: 0.16340, 0.15007
energy cubic t=0.1: 0.16340, 0.14129
force linear t=0.5: 0.16370, 0.00000
checks complete
```
